# Ambipolar Drift Mobility and Its Vanishing at Equal Carrier Densities, part 1

(Sections cited here and not found follow in the second part.)

## First half: the drift mobility and its zero

### Two packets in the same field

Take a model GaN layer at 300 K in a field of 1.0 kV/cm, and add to it a packet of extra electron-hole pairs with an rms width of 2.0 µm. When electrons far outnumber holes, the calculated packet moves 3.0 µm along the field in 10 ns. When the electron and hole densities are equal, another packet of the same initial width moves by no more than a few nanometres in that time.

The carriers themselves have not stopped. With mobilities of 1000 cm²/Vs for electrons and 30 cm²/Vs for holes, their drift speeds in the applied field are

$$
1000\times1000=10^6\ \text{cm/s},\qquad
30\times1000=3\times10^4\ \text{cm/s}.
$$

In 10 ns these speeds correspond to 100 µm against the field and 3 µm along it. The first packet moves like a hole. The second hardly moves at all, although the mobilities differ by a factor of 33. What has to be explained is how a disturbance can stand still while both kinds of carrier stream through it.

### Setting and sign conventions

Let $n$ and $p$ be the total electron and hole densities, including any steady background. The elementary charge is $q>0$, and both mobilities $\mu_n,\mu_p$ are positive numbers. The field $E$ points along $+x$ when positive, so holes drift towards $+x$ and electrons towards $-x$. The diffusion coefficients are $D_n,D_p$.

The derivation assumes the following.

- The mobilities and diffusion coefficients do not depend on position, density or field, and the temperature is uniform.
- The fixed charge of donors, acceptors and traps is uniform and does not respond to the disturbance.
- Generation and recombination create and remove electrons and holes in pairs, so one net rate $g$ serves both carriers.
- The disturbance is wide and slow enough to be nearly neutral. The second half turns this phrase into numbers.

The electric current densities are

$$
J_n=q\mu_n nE+qD_n n_x,\qquad
J_p=q\mu_p pE-qD_p p_x,
$$

where a subscript $x$ or $t$ on a density or field denotes a derivative. Both drift currents point along $E$. The diffusion terms have opposite signs because both carriers diffuse down their density gradients, while their charges are opposite.

The particle flux of electrons is $-J_n/q$ and that of holes is $J_p/q$. Particle conservation says that the rate of change of a density is minus the derivative of its flux, plus $g$. Hence

$$
n_t=\mu_n(nE)_x+D_n n_{xx}+g, \tag{1}
$$

$$
p_t=-\mu_p(pE)_x+D_p p_{xx}+g. \tag{2}
$$

The opposite signs of the drift terms express the opposite directions of motion.

### What quasi-neutrality permits

Write the excess densities over a uniform background as $\delta n$ and $\delta p$. In a quasi-neutral disturbance they are nearly equal, and their common value is called $\delta$. Then

$$
n_x=p_x=\delta_x,\quad n_{xx}=p_{xx}=\delta_{xx},\quad
n_t=p_t=\delta_t. \tag{3}
$$

The product rule gives $(nE)_x=E\,n_x+nE_x$, and likewise for holes. Equations (1) and (2) become

$$
\delta_t=\mu_nE\,\delta_x+\mu_n nE_x+D_n\delta_{xx}+g, \tag{4}
$$

$$
\delta_t=-\mu_pE\,\delta_x-\mu_p pE_x+D_p\delta_{xx}+g. \tag{5}
$$

It is tempting to set $E_x=0$, since neutrality seems to leave no charge to produce a field gradient. That step would make (4) and (5) contradict each other: one would say that the packet moves at the electron drift speed towards $-x$, the other that it moves at the hole drift speed towards $+x$. The field gradient is what reconciles them.

Gauss's law shows why a tiny charge can do this. With permittivity $\varepsilon$,

$$
E_x=\frac{q}{\varepsilon}(\delta p-\delta n). \tag{6}
$$

In (4) this small difference is multiplied by the large rate $q\mu_n n/\varepsilon$. If the difference is neglected in a density gradient, the error is multiplied by the much smaller rate at which a carrier drifts across the packet. The same difference may therefore be dropped in (3) and must be kept in $E_x$. Its value need not be known in advance, because $E_x$ can be eliminated.

### Eliminating the field gradient

The coefficient of $E_x$ is $+\mu_n n$ in (4) and $-\mu_p p$ in (5). Multiply (4) by $\mu_p p$ and (5) by $\mu_n n$, then add. The field-gradient terms give

$$
\mu_p p\,\mu_n n\,E_x-\mu_n n\,\mu_p p\,E_x=0. \tag{7}
$$

The terms in $E\delta_x$ give

$$
\mu_p p\,\mu_n-\mu_n n\,\mu_p=-\mu_n\mu_p(n-p). \tag{8}
$$

The left side and the source term both acquire the sum of the weights,

$$
\Sigma=\mu_n n+\mu_p p. \tag{9}
$$

The full weighted sum is therefore

$$
\Sigma\,\delta_t=-\mu_n\mu_p(n-p)E\,\delta_x
+(\mu_n nD_p+\mu_p pD_n)\delta_{xx}+\Sigma g.
$$

Division by $\Sigma$, which is positive, yields

$$
\boxed{\ \delta_t=D_a\delta_{xx}-\mu_aE\,\delta_x+g\ } \tag{10}
$$

with

$$
\boxed{\ \mu_a=\frac{\mu_n\mu_p(n-p)}{\mu_n n+\mu_p p}\ },\qquad
D_a=\frac{\mu_n nD_p+\mu_p pD_n}{\mu_n n+\mu_p p}. \tag{11}
$$

To read the sign, leave out diffusion and sources and hold $\mu_aE$ constant. Any profile $\delta(x-Vt)$ has $\delta_t=-V\delta_x$, so (10) requires $V=\mu_aE$. Positive $\mu_a$ thus means that the disturbance moves along the field.

In three dimensions $(nE)_x$ is replaced by $\nabla\cdot(n\mathbf E)=\mathbf E\cdot\nabla n+n\nabla\cdot\mathbf E$. The same weights cancel $\nabla\cdot\mathbf E$, and (10) becomes

$$
\frac{\partial\delta}{\partial t}=D_a\nabla^2\delta-\mu_a\mathbf E\cdot\nabla\delta+g.
$$

This form takes the mobilities to be scalars.

### Limits and the zero

If $n\gg p$ and also $\mu_n n\gg\mu_p p$, the numerator of $\mu_a$ tends to $\mu_n\mu_p n$ and the denominator to $\mu_n n$. Then $\mu_a\to\mu_p$. In the opposite limit, $p\gg n$ and $\mu_p p\gg\mu_n n$, the result is $\mu_a\to-\mu_n$. In each case the disturbance follows the minority carrier. The conditions on the products matter when the mobilities are very unequal: holes must outnumber electrons by much more than 33 in the present example before the packet moves at nearly the electron speed.

If $n=p$, the numerator vanishes and the denominator is $(\mu_n+\mu_p)n>0$. Hence

$$
\mu_a=0\qquad\text{for } n=p. \tag{12}
$$

Equal mobilities are not required.

Diffusion does not vanish with it. For non-degenerate carriers the Einstein relation gives $D_n=\mu_nV_T$ and $D_p=\mu_pV_T$, where $V_T$ is the thermal voltage. Insertion in (11) gives

$$
D_a=V_T\,\frac{\mu_n\mu_p(n+p)}{\mu_n n+\mu_p p}. \tag{13}
$$

The density difference in $\mu_a$ has become a sum in $D_a$. A field drives the two carriers in opposite directions, whereas a density gradient drives them in the same direction.

### Why the packet stands still

The total current gives a physical account of the zero. Add $J_n$ and $J_p$ and use $n_x=p_x=\delta_x$:

$$
\frac Jq=\Sigma E+(D_n-D_p)\delta_x. \tag{14}
$$

Subtracting (2) from (1) gives $n_t-p_t=J_x/q$. Since quasi-neutrality sets $n_t=p_t$, the total conduction current $J$ is uniform along $x$ at this order.

Let

$$
f=\frac{\mu_p p}{\Sigma} \tag{15}
$$

be the share of the drift current carried by holes. Solve (14) for $E$ and put it into the hole particle flux:

$$
\begin{aligned}
\frac{J_p}{q}&=\mu_p pE-D_p\delta_x\\
&=f\left[\frac Jq-(D_n-D_p)\delta_x\right]-D_p\delta_x\\
&=f\frac Jq-\left[fD_n+(1-f)D_p\right]\delta_x\\
&=f\frac Jq-D_a\delta_x. \tag{16}
\end{aligned}
$$

The last line follows because $1-f=\mu_n n/\Sigma$. The first term is the part driven by the current. It can move the packet if it differs from place to place, and with $J$ uniform this requires $f$ to depend on $\delta$.

When $\delta$ increases, $p$ and $n$ increase equally, so $dp/d\delta=1$ and $d\Sigma/d\delta=\mu_n+\mu_p$. The quotient rule gives

$$
\frac{df}{d\delta}
=\frac{\mu_p\Sigma-\mu_p p(\mu_n+\mu_p)}{\Sigma^2}
=\frac{\mu_n\mu_p(n-p)}{\Sigma^2}
=\frac{\mu_a}{\Sigma}. \tag{17}
$$

For a small disturbance $J/q=\Sigma E$ to lowest order, so the speed $(J/q)\,df/d\delta$ equals $\mu_aE$, in agreement with (10).

At equal densities the common density cancels from (15):

$$
f=\frac{\mu_p}{\mu_n+\mu_p}=\frac{30}{1030}=0.029.
$$

Holes carry 2.9 percent of the drift current inside the packet and 2.9 percent outside it. As many holes are brought into each slice by this current as are taken out. The same is true of electrons. Both carriers flow, and the excess density stays where it is.

The field makes this possible. At the crest of a packet whose excess equals the background, the density is doubled. There $\delta_x=0$, so (14) gives $E=J/(q\Sigma)$, and the field is half its value far away. Twice as many holes move half as fast. In the minority-hole case, by contrast, $\Sigma$ is dominated by the electrons already present. A weak packet hardly alters the field, and its holes carry it along.

The argument at $n=p$ did not require a small $\delta$. Within the quasi-neutral model, $f$ and $D_a$ are then constants, and (16) gives

$$
p_t=D_ap_{xx}+g. \tag{18}
$$

A packet of any amplitude spreads by ordinary diffusion and has no drift.

### Doping, injection and numbers

Let $N$ be the net positive fixed charge density divided by $q$. Neutrality requires $n-p=N$. Injected pairs raise $n$ and $p$ together and leave this difference unchanged. Substitution of $n=p+N$ in (11) gives

$$
\mu_a=\frac{\mu_n\mu_pN}{\mu_nN+(\mu_n+\mu_p)p}. \tag{19}
$$

For $N>0$, strong injection makes $\mu_a$ small, roughly in proportion to $1/p$, but does not make it zero. The zero requires $N=0$. Since $N$ is uniform, densities that are equal at one place are then equal everywhere.

The table uses (11) with the mobilities given above. The first three rows have $N=10^{16}$ cm⁻³.

| Case | $n$ (cm⁻³) | $p$ (cm⁻³) | $\mu_a$ (cm²/Vs) |
|---|---:|---:|---:|
| Electron excess | $1.001\times10^{16}$ | $10^{13}$ | 29.97 |
| Pairs equal to doping | $2\times10^{16}$ | $10^{16}$ | 14.78 |
| Strong injection | $1.1\times10^{17}$ | $10^{17}$ | 2.65 |
| Balanced | $10^{16}$ | $10^{16}$ | 0 |
| Hole excess | $10^{13}$ | $1.001\times10^{16}$ | −967 |

For the second row the arithmetic is

$$
\mu_a=\frac{1000\times30\times10^{16}}
{1000\times2\times10^{16}+30\times10^{16}}
=\frac{3.00\times10^{20}}{2.03\times10^{19}}
=14.8\ \text{cm}^2/\text{Vs}.
$$

At the same field of 1.0 kV/cm, a weak disturbance in this row moves at $1.48\times10^4$ cm/s, about half the minority-hole speed. The last row is a mirror case of the model. It shows the change of sign and is not offered as a description of p-type GaN, where acceptors are incompletely ionized and their charge may respond.

In the balanced row, $D_n=25.85$ cm²/s and $D_p=0.776$ cm²/s give

$$
D_a=\frac{1000\times0.776+30\times25.85}{1030}=1.51\ \text{cm}^2/\text{s}.
$$

The balanced packet therefore broadens during its lifetime although it does not drift.

## Second half: validity, departures and a GaN estimate

### Symbols and results carried over

Electrons and holes have total densities $n,p$, positive mobilities $\mu_n,\mu_p$ and diffusion coefficients $D_n,D_p$. Their common excess is $\delta$, the field is $E$, and $\Sigma=\mu_n n+\mu_p p$. For constant mobilities the quasi-neutral equation is

$$
\delta_t=D_a\delta_{xx}-\mu_aE\delta_x+g,
$$

$$
\mu_a=\frac{\mu_n\mu_p(n-p)}{\Sigma},\qquad
D_a=\frac{\mu_n nD_p+\mu_p pD_n}{\Sigma}.
$$

The net pair-generation rate is $g$. Positive $\mu_a$ means motion along $E$, and $\mu_a=0$ at $n=p$. The example has $\mu_n=1000$ and $\mu_p=30$ cm²/Vs, a field of 1.0 kV/cm, and a balanced background of $n=p=10^{16}$ cm⁻³.

### The small charge behind the result

The derivation eliminated the field gradient. It can now be recovered, and its size shows whether neutrality was a fair assumption. The electron and hole equations, with equal excesses, are

$$
\begin{aligned}
\delta_t&=\mu_nE\delta_x+\mu_n nE_x+D_n\delta_{xx}+g,\\
\delta_t&=-\mu_pE\delta_x-\mu_p pE_x+D_p\delta_{xx}+g.
\end{aligned}
$$

Subtract the second from the first. The time derivative and $g$ cancel:

$$
0=(\mu_n+\mu_p)E\delta_x+\Sigma E_x+(D_n-D_p)\delta_{xx}. \tag{20}
$$

Gauss's law, $E_x=(q/\varepsilon)(\delta p-\delta n)$, then gives

$$
\delta p-\delta n=-\tau_d\left[(\mu_n+\mu_p)E\delta_x
+(D_n-D_p)\delta_{xx}\right],\quad
\tau_d=\frac{\varepsilon}{q\Sigma}. \tag{21}
$$

The time $\tau_d$ is the dielectric relaxation time, in which mobile carriers screen a charge. In the balanced example, with a rough relative permittivity of 9.5, it is 0.510 ps. It grows in proportion to the permittivity. The first term in the bracket describes the field pulling the two excesses apart. The second describes the faster carrier diffusing ahead.

For a sinusoidal disturbance of wavenumber $k$, a first derivative contributes $ik$ and a second derivative $-k^2$. The width of 2.0 µm suggests $k=1/(2.0\times10^{-4}\ \text{cm})=5000$ cm⁻¹. The two relative contributions are

$$
\tau_d(\mu_n+\mu_p)Ek
=(0.510\times10^{-12})(1.03\times10^6)(5000)
=2.6\times10^{-3},
$$

$$
\tau_d(D_n-D_p)k^2
=(0.510\times10^{-12})(25.1)(2.5\times10^7)
=3.2\times10^{-4}.
$$

They are a quarter cycle out of phase, so their squares add. The mismatch is 0.26 percent of the excess density. Quasi-neutrality requires both numbers to be small. The second is related to the familiar comparison with the Debye length, here 26 nm against a packet width of 2000 nm. The first adds a condition on the field.

For constant mobilities, a nearly neutral packet has no drift when the electron and hole densities are equal, and in the balanced example the charge mismatch is only 0.26 percent of the excess density. It remains to test this result with the two excesses free to differ, to follow the two packets in time, and to examine when the zero fails and how the model compares with GaN.
